# Quasi-static charge partition and the delayed drain current of a saturated MOSFET

**The argument under review.** A long n-channel MOSFET with a pinched-off drain is switched on by a gate edge much shorter than the time carriers need to cross the channel. The argument runs: "Current continuity assigns a definite fraction of the channel charge to the drain. In saturation this fraction is 40%. When the gate rises, this charge must grow, so the drain terminal carries a displacement current from the first instant, opposite in sign to the final current. The circuit must be designed for that spike."

The appeal to continuity is sound. The question is whether the spike follows from it.

**1. The channel equation**

I assume a gradual channel in strong inversion, constant mobility $\mu$, drift without diffusion, and a grounded source. Time starts when the gate crosses threshold, with the channel empty. Let $x$ run from source ($0$) to drain ($L$), and let $V(x,t)$ be the channel potential. The magnitude of the inversion charge per area is $C_{ox}u$, with

$$u=V_G-V_T-\alpha V ,$$

where the constant $\alpha$ describes the body charge. The gate potential is uniform along $x$, so $\partial_xV=-\partial_xu/\alpha$. Current entering the drain terminal is counted positive; inside the channel it corresponds to electrons moving toward the drain. For width $W$,

$$I=\mu WC_{ox}u\,\partial_xV=-\frac{\mu WC_{ox}}{\alpha}\,u\,\partial_xu,\qquad WC_{ox}\,\partial_tu=-\partial_xI .$$

The source end follows the gate overdrive, $u(0,t)=U_g(t)$, which rises from $0$ to $U$. The drain voltage is at least $U/\alpha$, so $u(L,t)=0$ throughout.

In the steady state $I$ is uniform. Hence $u^2$ falls linearly, $u=U\sqrt{1-x/L}$, and

$$I_{sat}=\frac{\mu WC_{ox}U^2}{2\alpha L}.$$

With $C=C_{ox}WL$ and $\tau_0=\alpha L^2/(\mu U)$, this gives $CU/\tau_0=2I_{sat}$. The steady channel charge is $CU\int_0^1\sqrt{1-s}\,ds=\tfrac23CU$, so the steady transit time, charge over current, is $\tfrac43\tau_0$.

**2. What continuity does say**

Multiply the continuity equation by $x/L$, integrate over the channel, and integrate the right side by parts:

$$\frac{d}{dt}\,WC_{ox}\!\int_0^L\frac xL\,u\,dx=-\int_0^L\frac xL\,\partial_xI\,dx=-i_D+\frac1L\int_0^LI\,dx .$$

Since $u\,\partial_xu=\partial_x(u^2/2)$ and $u(L)=0$, the last term is $\mu WC_{ox}U_g^2/(2\alpha L)$. Therefore

$$i_D=I_{sat}\frac{U_g^2}{U^2}-\frac{dQ_D}{dt},\qquad Q_D=WC_{ox}\int_0^L\frac xL\,u\,dx. \tag{1}$$

Within this model, (1) holds at any speed. The weight $x/L$ is not an approximation. Continuity alone would also allow other weights; with constant-mobility drift, this one makes the transport term depend only on the charge at the two ends.

The quasi-static step comes next: the steady profile for the present $U_g$ is put into $Q_D$. With $r=1-x/L$,

$$Q_D=CU_g\int_0^1(1-r)\sqrt r\,dr=CU_g\left(\frac23-\frac25\right)=\frac4{15}CU_g ,$$

which is 40% of the total $\tfrac23CU_g$. For a linear edge of duration $t_r$, the predicted current during the edge is

$$\frac{i_D^{QS}}{I_{sat}}=\left(\frac t{t_r}\right)^2-\frac8{15}\frac{\tau_0}{t_r}. \tag{2}$$

If $t_r<8\tau_0/15$, this is negative throughout the edge. The argument has thus assumed that charge is already present near the drain. Whether it is must be found from the channel equation.

**3. What the channel does during the edge**

Use $s=x/L$, $\theta=t/\tau_0$ and $v=u/U$. The two equations of section 1 combine into

$$\partial_\theta v=\partial_s(v\,\partial_sv). \tag{3}$$

For a linear edge let $\rho=t_r/\tau_0$, so that $v(0,\theta)=\theta/\rho$. Try a straight wedge of charge moving at constant speed $c$:

$$v=c\,(c\theta-s)\ \text{ for } s<c\theta,\qquad v=0\ \text{ beyond}.$$

Inside the wedge $\partial_\theta v=c^2$. Also $v\,\partial_sv=-c^2(c\theta-s)$, whose $s$-derivative is again $c^2$, so (3) holds. The flux vanishes at the tip, so no charge is lost there. The source condition $c^2\theta=\theta/\rho$ gives $c=1/\sqrt\rho$.

Until the tip reaches $s=1$, the drain current is zero. Equation (1) shows how. In units of $2I_{sat}$, its first term is $\theta^2/(2\rho^2)$. The weighted charge is

$$\int_0^{c\theta}s\,c(c\theta-s)\,ds=\frac{c^4\theta^3}6,$$

and its rate of growth is $c^4\theta^2/2=\theta^2/(2\rho^2)$. The two terms cancel. The weighted charge does grow, as the argument says, but electrons from the source supply the growth.

If $t_r\ge\tau_0$, the tip arrives during the edge, at $\theta=\sqrt\rho$, so the delay is $\sqrt{t_r\tau_0}$. If $t_r<\tau_0$, the edge ends with the tip at $x=L\sqrt{t_r/\tau_0}$, still short of the drain.

**4. The limit of an abrupt edge**

For $v(0)=1$ from $\theta=0$, equation (3) contains no other length before arrival. Put $v=f(\xi)$ with $\xi=s/\sqrt\theta$. Then $\partial_\theta v=-\xi f'/(2\theta)$ and $\partial_s(v\,\partial_sv)=(ff')'/\theta$, so

$$-\tfrac12\xi f'=(ff')',\qquad f(0)=1 .$$

The solution ends at a finite $\xi_f$. To find it, set $f=\xi_f^2F(y)$ with $y=1-\xi/\xi_f$, which gives

$$(FF_y)_y=\tfrac12(1-y)F_y,\qquad F(0)=0 .$$

Insert $F=ay+by^2$. The constant terms give $a^2=a/2$, so $a=\tfrac12$. The terms linear in $y$ give $6ab=b-a/2$, that is $3b=b-\tfrac14$, so $b=-\tfrac18$. At the source, $y=1$, these two terms give $F(1)\approx\tfrac38$. Numerical integration gives $F(1)=0.3829$.

Since $f(0)=1$ requires $\xi_f^2F(1)=1$, the front constant is $\xi_f=1.616$. The front reaches $s=1$ when $\sqrt\theta=1/\xi_f$:

$$t_d=\frac{\tau_0}{\xi_f^2}=0.383\,\tau_0 .$$

A separate numerical solution of (3) was tested against this. At $0.95\,t_d$ the drain current was below $10^{-3}I_{sat}$, and at $1.05\,t_d$ it had reached about $0.13\,I_{sat}$.

The quasi-static model does get one thing right. Integrating (1) from the step to the new steady state gives

$$\int_0^\infty(I_{sat}-i_D)\,dt=\frac4{15}CU=\frac8{15}\tau_0I_{sat},$$

because only the final steady charge enters. The total charge is correct and its timing is wrong. Assigning all channel charge to the source removes the negative spike, but then $i_D=I_{sat}U_g^2/U^2$, which still turns the drain on without delay.

**5. Numbers for a silicon transistor**

Take $L=W=10$ µm, 10 nm of SiO$_2$, $\mu=400$ cm²/Vs, $\alpha=1.2$, $U=2$ V, a drain voltage of 2.5 V (above $U/\alpha=1.67$ V) and $t_r=100$ ps. Then

$$\tau_0=\frac{1.2\,(10^{-3}\ \text{cm})^2}{(400\ \text{cm}^2/\text{Vs})(2\ \text{V})}=1.5\ \text{ns}.$$

With $C=345$ fF, the spurious displacement current is

$$-\frac4{15}\,\frac{(345\ \text{fF})(2\ \text{V})}{100\ \text{ps}}=-1.84\ \text{mA},$$

eight times $I_{sat}=0.230$ mA and of opposite sign. When the edge ends, the quasi-static current jumps to $+0.230$ mA. At that moment the charge front is only 2.58 µm from the source.

The arrival time can be bracketed. Larger source charge cannot give less charge anywhere. This is the comparison principle for nonlinear diffusion equations such as (3). The reason is easiest to see where both solutions are positive: at a point of contact the difference of their $v^2$ would have a minimum, and its non-negative curvature works against closing the gap. The edge lies between an abrupt step at 0 and one at 100 ps, so the front arrives between 574 and 674 ps. The computed current reaches 1% of $I_{sat}$ at 643 ps and 50% at 793 ps.

These parameters are round illustrative values. Some departures from the model can be estimated.

- **Diffusion and velocity saturation.** Including both, with drift velocity $\mu E/\sqrt{1+(\mu E/v_{sat})^2}$, $E=\partial_xV$ and $v_{sat}=10^7$ cm/s, moves the 1% time to 582 ps and the 50% time to 768 ps, each relative to that run's own final current. Velocity saturation can only reduce the drift flux, so the earlier arrival comes from diffusion. Diffusion also replaces the strict zero by a precursor. If the channel starts exactly empty, this is too small at 300 ps for the numerical solution to resolve. Charge already present at threshold matters more: an initial profile falling linearly to zero at the drain, with 1% of $C_{ox}U$ at the source, gives about $3\times10^{-4}I_{sat}$ at that time. This is almost entirely the diffusion current of the initial profile, which flows from the start and is not a signal from the advancing front.
- **Temperature.** If mobility varies as $T^{-1.5}$, $\tau_0$ at 398 K is 1.53 times its value at 300 K for the same overdrive.
- **Body charge.** For an assumed doping of $5\times10^{16}$ cm⁻³ the local slope runs from 1.21 at the source to 1.12 at pinch-off, so a constant 1.2 may overstate $\tau_0$ by up to about 7%.
- **Overlap.** A gate-drain overlap of 0.1 µm carries $-69$ µA during the edge. This immediate drain current is real, but it bypasses the channel and is about 4% of the false one.

Mobility also depends on the vertical field, which is weaker where the channel charge is small. With $\mu\propto1/[1+(E_{eff}/0.9\ \text{MV/cm})^{1.85}]$ and $E_{eff}=(Q_b+Q_i/2)/\varepsilon_{Si}$, where $Q_b$ and $Q_i$ are the body and inversion charge per area, the mobility at pinch-off is about 20% above its source value. The 1% time then comes about 9% earlier if 400 cm²/Vs is the source value, and about 3% earlier if the final current is held fixed. Substrate current, gate-drain fringing capacitance and the part of the edge below threshold are left out.

**6. Where the objection needs limits**

*An edge slower than transit is not automatically safe.* At the start of a ramp from threshold the true current is zero, while (2) gives $-\tfrac8{15}(\tau_0/t_r)I_{sat}$. The largest error is therefore at least this. Numerically it is $0.111\,I_{sat}$ for $t_r=5\tau_0$ and $0.027\,I_{sat}$ for $20\tau_0$, reached at the end of the edge, where the quasi-static current jumps, and close to the onset values 0.107 and 0.027. An error below 1% of $I_{sat}$ thus needs at least $t_r\approx53\,\tau_0$, or 80 ns here.

*A channel already on has no strict dead time.* Perturb the steady state $v_0=\sqrt r$, with $r=1-s$, by $\delta v\propto e^{p\theta}$, and let $w=v_0\,\delta v$. Since $\delta(v^2/2)=w$, linearizing (3) gives

$$w''=p\,r^{-1/2}w,\qquad w(0)=0 .$$

The series $w=\sum_m a_m r^{1+3m/2}$ requires $a_m=\dfrac{4p}{9}\dfrac{a_{m-1}}{m(m+2/3)}$. The drain-current change is proportional to $w'(0)=a_0$, and the gate drive to $w(1)=\sum_m a_m$. The transadmittance relative to its static value is therefore

$$H(p)=\frac{a_0}{\sum_m a_m}=\frac1{1+\frac4{15}p+\dots}\approx1-\frac4{15}p .$$

The last form is the quasi-static result, so that model is correct to first order in frequency. At $\omega\tau_0=10$, however, $|H|=0.48$ while the quasi-static value is 2.85. After a small gate step, the drain current has made 0.1% of its change at $0.05\,\tau_0$, 7% at $0.1\,\tau_0$ and 42% at $0.2\,\tau_0$. The response is delayed but never strictly absent.

*In triode operation an early negative drain current is real.* If $v_L=1-\alpha V_{DS}/U>0$, the drain also feeds the empty channel. With a finite edge this begins when $U_g$ exceeds $\alpha V_{DS}$, provided the source front has not yet reached the drain; with an abrupt step it begins at once. For the abrupt step, the solution of section 4 applies near the drain with $v=v_Lf(\zeta)$ and $\zeta=(1-s)/\sqrt{v_L\theta}$. The flux at the contact then gives

$$\frac{i_D}{2I_{sat}}=-A\,\frac{v_L^{3/2}}{\sqrt\theta},\qquad A=-f'(0)=0.444,$$

until the two fronts meet. For $V_{DS}=0.1$ V, $v_L=0.94$. At 60 ps after an abrupt step, $\theta=0.04$ and $i_D=-4.04\,I_{sat}$.

**Assessment.** The weight $x/L$, which follows from continuity together with constant-mobility drift, can stand. The fixed fraction of 40% belongs to the steady profile, and the spike derived from it cannot stand. For a pinched-off drain and an initially empty channel, the steady profile places charge near the drain before any has arrived. For a long channel, (3) gives a first estimate of the channel part of the drain current, with overlap current added separately. In the 10 µm device, diffusion and velocity saturation together shift the 1% time by about 10%, and mobility that varies with the vertical field can shift it by up to a similar amount. Shorter channels need a fuller equation: with the velocity law and other parameters of section 5 and $L=1$ µm, the two effects together lower the final current by about 14%, a figure that depends on the velocity law chosen. The program prints the quasi-static and distributed currents at selected times.

## Computed values

```
Channel length and width: 10 um; oxide 10 nm
Mobility 400 cm2/Vs; body slope alpha 1.2
Overdrive 2.0 V; threshold 0.6 V; drain 2.5 V
Gate edge from threshold to full overdrive: 100 ps
Oxide capacitance C: 345.3 fF
Time scale tau0: 1500 ps; steady transit time Q/I: 2000 ps
Steady drain current Isat: 230.2 uA
Drain share of C*U in steady saturation: 0.26667
Front constant: 1.6161; step delay/tau0: 0.3829
Ideal-step delay of device: 574 ps
Largest profile error, step: 2.1e-04; ramp: 6.5e-05 (of U)
Drain current/Isat at 0.95 delay: -8.4e-213; at 1.05 delay: 0.127
Integral of 1-i/Isat after step: 0.5333 tau0
QS displacement current during edge: -1842 uA
QS displacement current/Isat: -8.00
Front position at end of edge: 2.58 um
t=50 ps: QS -1784.1 uA, distributed 0.00 uA
t=99 ps: QS -1616.0 uA, distributed 0.00 uA
t=101 ps: QS 230.2 uA, distributed -0.00 uA
t=300 ps: QS 230.2 uA, distributed -0.00 uA
t=500 ps: QS 230.2 uA, distributed 0.00 uA
t=600 ps: QS 230.2 uA, distributed -0.00 uA
t=700 ps: QS 230.2 uA, distributed 55.75 uA
t=800 ps: QS 230.2 uA, distributed 118.83 uA
t=1000 ps: QS 230.2 uA, distributed 182.96 uA
t=1500 ps: QS 230.2 uA, distributed 224.53 uA
t=3000 ps: QS 230.2 uA, distributed 230.20 uA
Time to 1% of final: ideal 643 ps, fuller 582 ps
Time to 10% of final: ideal 663 ps, fuller 626 ps
Time to 50% of final: ideal 793 ps, fuller 768 ps
Time to 90% of final: ideal 1170 ps, fuller 1148 ps
Fuller model final current/Isat: 1.027
Fuller model current/final at 300 ps: 1.1e-26
Edge 1 tau0: largest QS error 0.9984 Isat
Edge 5 tau0: largest QS error 0.1113 Isat
Edge 20 tau0: largest QS error 0.0269 Isat
omega*tau0=1: |ydg|/gm true 9.87e-01, QS 1.03
omega*tau0=10: |ydg|/gm true 4.84e-01, QS 2.85
omega*tau0=100: |ydg|/gm true 2.90e-03, QS 26.69
On-channel small step, t=0.05 tau0: fraction 0.00132
On-channel small step, t=0.10 tau0: fraction 0.07158
On-channel small step, t=0.20 tau0: fraction 0.42285
On-channel small step, t=0.50 tau0: fraction 0.91277
Triode VDS=0.1 V, 60 ps after step: i/Isat -4.04
Triode inflow constant A: 0.4437; law gives i/Isat -4.04
Front speed during edge/saturation velocity: 0.26
Diffusion parameter alpha*kT/(qU): 0.0155
Body slope at source 1.209, at pinch-off 1.119
Overlap current during edge: -69 uA
Gate-resistance time: 1.15 ps
Sheet density 4.31e+12 cm-2; degeneracy factor 1.62
Oxide field bound 2.6 MV/cm; tunnelling exponent 87
tau0 factor at 398 K for mobility as T^-1.5: 1.53
```
